**Sin-squared-psi law for an equibiaxially stressed film**

The program tests d(ψ) = d0[1 + (1+ν)σ/E · sin²ψ − 2νσ/E], to first order in strain, for isotropic grains and a free surface. Here d is the lattice spacing at tilt ψ of the plane normal from the film normal, d0 the unstressed spacing, σ the in-plane stress (tension positive), E the Young modulus and ν the Poisson ratio. It asserts that minimising the elastic energy at fixed in-plane strain gives the stress-free surface state, and that the deformed cells of 400 randomly oriented grains follow the law up to the predicted second-order remainder. It also asserts the effects of a normal stress and a shear stress, and the slopes for cubic grains under equal stress, against explicit averages over orientation. For a model MgO film at −1 GPa, a line fitted to seven simulated 422 spacings returns −0.9992 GPa. With d0 taken 0.1% too large, the slope still gives −0.998 GPa, while the spacing at ψ = 0 alone gives −0.15 GPa. Grain anisotropy in the equal-stress limit changes the stress reading by −4.4% for 422, +28.1% for 400 and −15.3% for 222. The material constants are rough typical values, and texture is not modelled.

## Numerical verification

```python
# Result under test: for an elastically isotropic polycrystalline film with
# equibiaxial in-plane stress and a free surface, the lattice spacing is
#   d(psi) = d0*(1 + stress*(1+nu)/E*sin(psi)^2 - 2*nu*stress/E)
# to first order in strain. psi: angle between plane normal and film normal z;
# d0: unstressed spacing; E: Young modulus; nu: Poisson ratio; tension positive.
# Units: GPa, nm, degrees. MgO material inputs are rough typical values.
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize
from scipy.spatial.transform import Rotation

I3 = np.eye(3)


def cubic_stiffness(c11, c12, c44):
    t = c12 * np.einsum('ij,kl->ijkl', I3, I3)
    t = t + c44 * (np.einsum('ik,jl->ijkl', I3, I3)
                   + np.einsum('il,jk->ijkl', I3, I3))
    for m in range(3):
        t[m, m, m, m] += c11 - c12 - 2 * c44
    return t


def invert_tensor(t):
    # inverse on the space of symmetric matrices
    return np.linalg.pinv(t.reshape(9, 9), rcond=1e-10).reshape(3, 3, 3, 3)


def contract(t, m):
    return np.einsum('ijkl,kl->ij', t, m)


def orientation_average(t):
    # the 60 icosahedral rotations average a rank-four tensor exactly
    total = np.zeros((3, 3, 3, 3))
    group = Rotation.create_group('I').as_matrix()
    for r in group:
        total += np.einsum('ai,bj,ck,dl,ijkl->abcd', r, r, r, r, t,
                           optimize=True)
    return total / len(group)


# ---------------- inputs ----------------
c11, c12, c44 = 300.0, 95.0, 155.0      # rough MgO constants, GPa
a0 = 0.421                              # rough MgO lattice parameter, nm
wavelength = 0.15406                    # copper K-alpha-1, nm
stress = -1.0                           # chosen film stress, GPa
thickness = 500.0                       # nm
absorption = 1.0e-5                     # rough, 1/nm
expansion = 1.1e-5                      # rough, 1/K
shear_pressure_slope = 2.5              # rough dG/dp
hkl = np.array([4, 2, 2])

# ---------------- isotropic moduli from cubic constants ----------------
stiff_cubic = cubic_stiffness(c11, c12, c44)
compl_cubic = invert_tensor(stiff_cubic)
s_den = (c11 - c12) * (c11 + 2 * c12)
s11, s12, s44 = (c11 + c12) / s_den, -c12 / s_den, 1 / c44
s0 = s11 - s12 - s44 / 2
bulk = (c11 + 2 * c12) / 3
g_voigt = (c11 - c12 + 3 * c44) / 5
g_reuss = 0.5 / (s11 - s12 - 0.6 * s0)
shear = 0.5 * (g_voigt + g_reuss)
E = 9 * bulk * shear / (3 * bulk + shear)
nu = E / (2 * shear) - 1


def isotropic_stiffness(k, g):
    return cubic_stiffness(k + 4 * g / 3, k - 2 * g / 3, g)


assert np.allclose(orientation_average(stiff_cubic),
                   isotropic_stiffness(bulk, g_voigt), atol=1e-9)
assert np.allclose(orientation_average(compl_cubic),
                   invert_tensor(isotropic_stiffness(bulk, g_reuss)),
                   atol=1e-13)

# ---------------- free surface by energy minimisation ----------------
stiff = isotropic_stiffness(bulk, shear)
compl = invert_tensor(stiff)


def clamped_strain(x):
    return np.array([[1, 0, x[1]], [0, 1, x[2]], [x[1], x[2], x[0]]])


def energy(x):
    e = clamped_strain(x)
    return 0.5 * np.sum(e * contract(stiff, e)) / E


best = minimize(energy, [0.3, 0.2, -0.4], method='BFGS',
                options={'gtol': 1e-8}).x
assert np.allclose(best, [-2 * nu / (1 - nu), 0, 0], atol=1e-5)
relaxed = contract(stiff, clamped_strain(best)) / E
assert np.allclose(relaxed, np.diag([1, 1, 0]) / (1 - nu), atol=1e-5)

# ---------------- strains, normal stress and shear ----------------
strain = contract(compl, np.diag([stress, stress, 0.0]))
e_in, e_out = (1 - nu) * stress / E, -2 * nu * stress / E
assert np.allclose(strain, np.diag([e_in, e_in, e_out]), atol=1e-13)


def normal_at(psi):
    return np.array([np.sin(psi), 0.0, np.cos(psi)])


def strain_along(e, psi):
    n = normal_at(psi)
    return n @ e @ n


p_test, tau_test = 0.3, 0.2
e_p = contract(compl, np.diag([stress, stress, p_test]))
e_tau = contract(compl, np.array([[stress, 0, tau_test], [0, stress, 0],
                                  [tau_test, 0, 0]]))
for psi in np.radians([-50, -20, 0, 35, 60]):
    law_p = ((stress - p_test) * (1 + nu) * np.sin(psi)**2
             + p_test - 2 * nu * stress) / E
    assert abs(strain_along(e_p, psi) - law_p) < 1e-13
    split = strain_along(e_tau, psi) - strain_along(strain, psi)
    assert abs(split - tau_test * (1 + nu) / E * np.sin(2 * psi)) < 1e-13

x_free = 2 * nu / (1 + nu)
psi_free = brentq(lambda q: strain_along(strain, q), 0, np.pi / 2, xtol=1e-13)
assert abs(np.sin(psi_free)**2 - x_free) < 1e-9

# ---------------- deformed cells of randomly oriented grains ----------------
d0 = a0 / np.linalg.norm(hkl)
stretch = I3 + strain
quats = np.random.default_rng(1).normal(size=(400, 4))
cells = stretch @ (a0 * Rotation.from_quat(quats).as_matrix())
recip = np.einsum('i,nij->nj', hkl, np.linalg.inv(cells))
length = np.linalg.norm(recip, axis=1)
d_grain = 1 / length
x_grain = 1 - (recip[:, 2] / length)**2


def law(x):
    return d0 * (1 + stress * (1 + nu) / E * x - 2 * nu * stress / E)


delta = e_in - e_out
root_law = d0 * np.sqrt((1 + e_in)**2 * x_grain
                        + (1 + e_out)**2 * (1 - x_grain))
assert np.max(np.abs(d_grain / root_law - 1)) < 1e-12
remainder = (d_grain - law(x_grain)) / d0
second_order = 0.5 * delta**2 * x_grain * (1 - x_grain)
assert np.max(np.abs(remainder - second_order)) < abs(delta)**3
assert np.max(np.abs(remainder)) < 0.13 * delta**2

# ---------------- simulated scan and its straight-line fit ----------------
x_scan = np.linspace(0, 0.6, 7)
psi_scan = np.arcsin(np.sqrt(x_scan))
d_scan = np.array([d0 * np.linalg.norm(stretch.T @ normal_at(q))
                   for q in psi_scan])
two_theta = 2 * np.arcsin(wavelength / (2 * d_scan))
slope, intercept = np.polyfit(x_scan, d_scan, 1)
d0_fit = intercept + slope * x_free
stress_fit = E / (1 + nu) * slope / d0_fit
stress_simple = E / (1 + nu) * slope / intercept
assert abs(stress_fit / stress - 1) < abs(delta)
assert abs(d0_fit / d0 - 1) < delta**2

# effect of a reference spacing that is too large by one part in a thousand
d0_wrong = 1.001 * d0
single_right = -E / (2 * nu) * (d_scan[0] / d0 - 1)
single_wrong = -E / (2 * nu) * (d_scan[0] / d0_wrong - 1)
slope_wrong = E / (1 + nu) * slope / d0_wrong
assert abs(single_right - stress) < 1e-9
assert abs(single_wrong - stress) > 100 * abs(slope_wrong - stress_fit)

# ---------------- anisotropic grains under equal stress ----------------


def reuss_strain(plane, x):
    # mean over grain rotations about the plane normal, per unit film stress
    h = np.array(plane) / np.linalg.norm(plane)
    u = np.cross(h, [0.3, 0.5, 0.8])
    u /= np.linalg.norm(u)
    v = np.cross(h, u)
    values = []
    for w in 2 * np.pi * np.arange(12) / 12:
        film_normal = (np.sqrt(1 - x) * h
                       + np.sqrt(x) * (np.cos(w) * u + np.sin(w) * v))
        unit_stress = I3 - np.outer(film_normal, film_normal)
        values.append(h @ contract(compl_cubic, unit_stress) @ h)
    return np.mean(values)


aniso = {}
for plane in [(4, 2, 2), (4, 0, 0), (2, 2, 2)]:
    h2, k2, l2 = np.array(plane)**2
    gamma = (h2 * k2 + k2 * l2 + l2 * h2) / (h2 + k2 + l2)**2
    slope_hkl = s11 - s12 - 3 * s0 * gamma
    for x in [0, 0.2, 0.5, 0.9]:
        assert abs(reuss_strain(plane, x)
                   - (slope_hkl * x + 2 * (s12 + s0 * gamma))) < 1e-14
    aniso[plane] = (gamma, 100 * (slope_hkl * 2 * shear - 1))

# ---------------- other neglected effects ----------------
theta0 = np.arcsin(wavelength / (2 * d0))
angle_error = np.radians(0.01)
strain_error = 0.5 * angle_error / np.tan(theta0)
d_shifted = wavelength / (2 * np.sin(theta0 + angle_error / 2))
assert abs((1 - d_shifted / d0) / strain_error - 1) < 1e-3
x_range = x_scan[-1] - x_scan[0]
stress_angle = 1000 * 2 * shear * strain_error / x_range
drift = 2.0
stress_drift = 1000 * 2 * shear * expansion * drift / x_range
pressure = -2 * stress / 3
shear_change = 100 * shear_pressure_slope * pressure / shear
air = constants.atm / 1e9
path = 2 * thickness / (np.sin(theta0) * np.cos(psi_scan[-1]))
absorbed = 100 * (1 - np.exp(-absorption * path))

# ---------------- output ----------------
print(f"Rough MgO c11, c12, c44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Rough lattice parameter: {a0:.3f} nm")
print(f"X-ray wavelength: {wavelength:.5f} nm")
print(f"Chosen film stress: {stress:.3f} GPa")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Bulk modulus: {bulk:.2f} GPa")
print(f"Shear modulus Voigt, Reuss: {g_voigt:.2f}, {g_reuss:.2f} GPa")
print(f"Shear modulus Hill: {shear:.2f} GPa")
print(f"Young modulus E: {E:.2f} GPa")
print(f"Poisson ratio nu: {nu:.4f}")
print(f"In-plane strain: {e_in:.4e}")
print(f"Out-of-plane strain: {e_out:.4e}")
print(f"Strain difference in-plane minus out-of-plane: {delta:.4e}")
print(f"Unstressed 422 spacing d0: {d0:.7f} nm")
print(f"Unstressed 422 angle 2theta: {np.degrees(2 * theta0):.3f} deg")
print(f"Strain-free sin^2 psi: {x_free:.4f}")
print(f"Strain-free tilt: {np.degrees(psi_free):.2f} deg")
print("Scan: sin^2 psi, psi (deg), d (nm), 2theta (deg)")
for x, q, d, tt in zip(x_scan, psi_scan, d_scan, two_theta):
    print(f"  {x:.1f}  {np.degrees(q):6.2f}  {d:.7f}  {np.degrees(tt):.3f}")
print(f"Fitted slope: {slope:.5e} nm")
print(f"Fitted intercept: {intercept:.7f} nm")
print(f"d0 from fitted line: {d0_fit:.7f} nm")
print(f"Stress from slope and fitted d0: {stress_fit:.5f} GPa")
print(f"Stress with intercept used as d0: {stress_simple:.5f} GPa")
print("With d0 taken 0.1 percent too large:")
print(f"  stress from the psi=0 spacing alone: {single_wrong:.4f} GPa")
print(f"  stress from the slope: {slope_wrong:.5f} GPa")
print("Neglected effects:")
print(f"  largest second-order strain, 400 grains: {remainder.max():.2e}")
print(f"  finite-strain error of fitted stress: "
      f"{100 * (stress_fit / stress - 1):.3f} percent")
for plane, (gamma, err) in aniso.items():
    name = ''.join(str(i) for i in plane)
    print(f"  Reuss {name}: Gamma {gamma:.4f}, stress error {err:+.1f} percent")
print(f"  mean pressure in film: {pressure:.3f} GPa")
print(f"  rough dG/dp: {shear_pressure_slope:.1f}")
print(f"  shear modulus change at that pressure: {shear_change:.2f} percent")
print(f"  air pressure / film stress: {air / abs(stress):.2e}")
print(f"  0.01 deg 2theta drift over scan: {stress_angle:.1f} MPa")
print(f"  rough thermal expansion: {expansion:.1e} 1/K")
print(f"  {drift:.0f} K temperature drift over scan: {stress_drift:.1f} MPa")
print(f"  rough absorption coefficient: {absorption:.1e} 1/nm")
print(f"  absorbed through film at largest tilt: {absorbed:.2f} percent")
print("all good")
```

Running it gives:

```
Rough MgO c11, c12, c44: 300, 95, 155 GPa
Rough lattice parameter: 0.421 nm
X-ray wavelength: 0.15406 nm
Chosen film stress: -1.000 GPa
Film thickness: 500 nm
Bulk modulus: 163.33 GPa
Shear modulus Voigt, Reuss: 134.00, 128.64 GPa
Shear modulus Hill: 131.32 GPa
Young modulus E: 310.70 GPa
Poisson ratio nu: 0.1830
In-plane strain: -2.6297e-03
Out-of-plane strain: 1.1777e-03
Strain difference in-plane minus out-of-plane: -3.8074e-03
Unstressed 422 spacing d0: 0.0859363 nm
Unstressed 422 angle 2theta: 127.368 deg
Strain-free sin^2 psi: 0.3093
Strain-free tilt: 33.79 deg
Scan: sin^2 psi, psi (deg), d (nm), 2theta (deg)
  0.0    0.00  0.0860375  127.096
  0.1   18.43  0.0860048  127.183
  0.2   26.57  0.0859721  127.271
  0.3   33.21  0.0859394  127.359
  0.4   39.23  0.0859067  127.447
  0.5   45.00  0.0858740  127.536
  0.6   50.77  0.0858413  127.625
Fitted slope: -3.26948e-04 nm
Fitted intercept: 0.0860375 nm
d0 from fitted line: 0.0859364 nm
Stress from slope and fitted d0: -0.99924 GPa
Stress with intercept used as d0: -0.99806 GPa
With d0 taken 0.1 percent too large:
  stress from the psi=0 spacing alone: -0.1508 GPa
  stress from the slope: -0.99824 GPa
Neglected effects:
  largest second-order strain, 400 grains: 1.81e-06
  finite-strain error of fitted stress: -0.076 percent
  Reuss 422: Gamma 0.2500, stress error -4.4 percent
  Reuss 400: Gamma 0.0000, stress error +28.1 percent
  Reuss 222: Gamma 0.3333, stress error -15.3 percent
  mean pressure in film: 0.667 GPa
  rough dG/dp: 2.5
  shear modulus change at that pressure: 1.27 percent
  air pressure / film stress: 1.01e-04
  0.01 deg 2theta drift over scan: 18.9 MPa
  rough thermal expansion: 1.1e-05 1/K
  2 K temperature drift over scan: 9.6 MPa
  rough absorption coefficient: 1.0e-05 1/nm
  absorbed through film at largest tilt: 1.75 percent
all good
```
